# Why Noise Alone Creates a Compensation Law in Desorption Fits: a program that tests the result

```python
# RESULT UNDER TEST: repeated Arrhenius fits ln k = ln A - E*x, x = 1/(kB*T),
# of one and the same surface give pairs (E, ln A) on a false compensation line
# whose slope is mean(x): the spurious isokinetic temperature is the harmonic
# mean of the measuring temperatures (independent errors of equal variance).
# Symbols: k desorption rate constant (1/s), A prefactor (1/s), E barrier (eV),
# T temperature (K), sigma standard deviation of ln k, M number of runs,
# m, v, m3: mean, variance and third central moment of x over the temperatures.
import numpy as np
from scipy import constants, optimize, stats

kB = constants.k / constants.e          # eV/K
rng = np.random.default_rng(2024)


def fit(x, y, weights=None):
    """Least-squares fit of each row of y; returns ln A and E."""
    root = np.ones(len(x)) if weights is None else np.sqrt(weights)
    design = np.column_stack([np.ones(len(x)), -x]) * root[:, None]
    coef = np.linalg.lstsq(design, (np.atleast_2d(y) * root).T, rcond=None)[0]
    return coef[0], coef[1]


def slope(E, lnA):
    c = np.cov(E, lnA)
    return c[0, 1] / c[0, 0]


def slopes_of_sets(E, lnA, M):
    e, a = E.reshape(-1, M), lnA.reshape(-1, M)
    e = e - e.mean(axis=1, keepdims=True)
    return (e * a).sum(axis=1) / (e**2).sum(axis=1)


# Model values; the rates are close to those of evaporating liquid gallium
E0, A0, sigma, M = 2.8, 1e14, 0.10, 12
T = np.linspace(950.0, 1025.0, 6)
x = 1 / (kB * T)
n = len(x)
m, v = x.mean(), x.var()
d = x - m
m3 = np.mean(d**3)
T_s = 1 / (kB * m)
sd_E = sigma / np.sqrt(n * v)
ln_k = np.log(A0) - E0 * x
N = 20000 * M

# Population slope, correlation, scatter and crossing point in two windows
T_wide = np.array([700.0, 740.0, 800.0, 950.0, 1100.0])
for temps, kind in ((T, "gauss"), (T_wide, "uniform")):
    X = 1 / (kB * temps)
    mean_x, var_x, size = X.mean(), X.var(), len(X)
    if kind == "gauss":
        noise = rng.normal(0, sigma, (N, size))
    else:
        noise = rng.uniform(-1, 1, (N, size)) * sigma * np.sqrt(3)
    lnA, E = fit(X, np.log(A0) - E0 * X + noise)
    se = np.sqrt(var_x / N)             # sampling error of the slope
    assert abs(slope(E, lnA) - mean_x) < 5 * se
    assert abs(slope(E, lnA) - 1 / (kB * temps.mean())) > 5 * se
    r2 = np.corrcoef(E, lnA)[0, 1]**2
    assert abs((1 - r2) / (var_x / (mean_x**2 + var_x)) - 1) < 0.03
    inverse_slope = 1 / slope(lnA, E)
    assert abs(inverse_slope - mean_x - var_x / mean_x) < 5 * se
    assert abs(E.std() * np.sqrt(size * var_x) / sigma - 1) < 0.01
    assert abs(np.corrcoef(E, lnA - mean_x * E)[0, 1]) < 5 / np.sqrt(N)
    crossing = optimize.minimize_scalar(
        lambda temp: np.var(lnA - E / (kB * temp)),
        bounds=(600, 1300), method="bounded", options={"xatol": 1e-4}).x
    T_harm = 1 / (kB * mean_x)
    assert abs(crossing - T_harm) < 5 * se / mean_x * T_harm + 0.01

# Sets of M runs: Student law of the slope, independent of the noise level
t95 = stats.t.ppf(0.975, M - 1)
half_width = t95 * np.sqrt(v / (M - 1))
sd_slope = np.sqrt(v / (M - 3))
for level in (sigma, sigma / 5):
    lnA, E = fit(x, ln_k + rng.normal(0, level, (N, n)))
    b = slopes_of_sets(E, lnA, M)
    assert abs(b.std() / sd_slope - 1) < 0.04
    assert abs(np.mean(abs(b - m) < half_width) - 0.95) < 0.01
T_low, T_high = 1 / (kB * (m + half_width)), 1 / (kB * (m - half_width))

# Real differences between surfaces, mixed with noise
true_dE = rng.normal(0, 0.1, N)
true_dlnA = 5.0 * true_dE + rng.normal(0, 0.3, N)
y = ln_k + true_dlnA[:, None] - true_dE[:, None] * x
lnA, E = fit(x, y + rng.normal(0, sigma, (N, n)))
mixed = (m * sd_E**2 + 5.0 * 0.1**2) / (sd_E**2 + 0.1**2)
assert abs(slope(E, lnA) - mixed) < 0.05
real_sd = 0.02                          # eV, at fixed prefactor
T_real = T_s * (1 + real_sd**2 / sd_E**2)
dE_real = rng.normal(0, real_sd, N)
lnA, E = fit(x, ln_k - dE_real[:, None] * x + rng.normal(0, sigma, (N, n)))
assert abs(1 / (kB * slope(E, lnA)) - T_real) < 1.5

# Temperature offset common to all points of one run
offset = 5.0                            # K, standard deviation
s2 = 2 * m + m3 / v
b_offset = m - (m**2 + v) / s2
lnA1, E1 = fit(x, np.log(A0) - E0 / (kB * (T + 0.01)))
assert abs((lnA1[0] - np.log(A0)) / (E1[0] - E0) / b_offset - 1) < 1e-3
sd_E_off = E0 * kB * offset * s2
b_both = (m * sd_E**2 + b_offset * sd_E_off**2) / (sd_E**2 + sd_E_off**2)
T_run = T + rng.normal(0, offset, (N, 1))
y = np.log(A0) - E0 / (kB * T_run) + rng.normal(0, sigma, (N, n))
lnA, E = fit(x, y)
assert abs(slope(E, lnA) - b_both) < 0.02
T_off_range = np.sort(
    1 / (kB * np.quantile(slopes_of_sets(E, lnA, M), [0.025, 0.975])))
sd_lnk_off = E0 * kB * offset * (m**2 + v)
jitter_lnk = E0 * 1.0 / (kB * T_s**2)   # independent 1 K error per point

# Constant detector noise: unequal errors of ln k
k_true = np.exp(ln_k)
detector = 0.01                         # 1/s
var_i = (detector / k_true)**2
b_unequal = m - v * np.sum(d * var_i) / np.sum(d**2 * var_i)
y = np.log(k_true + rng.normal(0, detector, (N, n)))
lnA, E = fit(x, y)
assert abs(slope(E, lnA) - b_unequal) < 0.008
lnA, E = fit(x, y, 1 / var_i)
b_weighted = np.average(x, weights=1 / var_i)
assert abs(slope(E, lnA) - b_weighted) < 0.008
# Only one noisy point, the third temperature
y = ln_k.copy()
y[2] += 0.1
lnA1, E1 = fit(x, y)
b_single = (lnA1[0] - np.log(A0)) / (E1[0] - E0)
assert abs(b_single - (m - v / d[2])) < 1e-6
T_single = 1 / (kB * b_single)
assert T_single > T.max() or T_single < T.min()

# Prefactor proportional to T: common shift of the fitted barrier
lnA1, E1 = fit(x, ln_k + np.log(T / T_s))
shift_E = E1[0] - E0
assert abs(shift_E / (kB * T_s) - 1) < 0.01

# Worked example: M runs on the same surface
example = np.random.default_rng(7)
lnA, E = fit(x, ln_k + example.normal(0, sigma, (M, n)))
b_ex = slope(E, lnA)
lnk_s = lnA - m * E
assert abs(b_ex - m) < stats.t.ppf(0.99995, M - 1) * np.sqrt(v / (M - 1))

print(f"True barrier {E0:.2f} eV; true prefactor {A0:.1e} 1/s")
print("Temperatures (K):", " ".join(f"{t:.0f}" for t in T))
print("x = 1/(kB T) (1/eV):", " ".join(f"{q:.4f}" for q in x))
print("True k (1/s):", " ".join(f"{q:.3f}" for q in k_true))
print(f"Noise of ln k, sigma: {sigma:.2f}; runs M: {M}")
print(f"Mean of x, m: {m:.4f} 1/eV; variance v: {v:.5f} 1/eV^2")
print(f"Sxx = n v: {n*v:.4f} 1/eV^2")
print(f"Spurious isokinetic temperature T_s: {T_s:.2f} K")
print(f"The same in Celsius: {T_s - constants.zero_Celsius:.1f} C")
print(f"Arithmetic mean temperature: {T.mean():.2f} K")
print(f"Predicted sd of fitted E: {sd_E:.4f} eV")
sd_lnA = sigma * np.sqrt(1 / n + m**2 / (n * v))
print(f"Predicted sd of log10 A: {sd_lnA/np.log(10):.3f} decades")
print(f"Predicted sd of ln k(T_s): {sigma/np.sqrt(n):.4f}")
print(f"Predicted correlation r: {m/np.sqrt(m**2+v):.5f}")
print(f"Inverse slope, E on ln A: {m+v/m:.4f} 1/eV")
print(f"Sd of slope for M runs: {sd_slope:.4f} 1/eV")
print(f"95% range of T_iso, M runs: {T_low:.1f} to {T_high:.1f} K")
print("Run: E (eV), log10(A s), ln(k(T_s) s)")
for j in range(M):
    print(f"{j+1:2d}: {E[j]:.3f}, {lnA[j]/np.log(10):.2f}, {lnk_s[j]:.3f}")
print(f"Example slope: {b_ex:.4f} 1/eV")
print(f"Example isokinetic temperature: {1/(kB*b_ex):.1f} K")
print(f"Example correlation E, ln A: {np.corrcoef(E, lnA)[0,1]:.5f}")
print(f"Example correlation E, ln k(T_s): {np.corrcoef(E, lnk_s)[0,1]:.3f}")
print(f"Example sd of E: {E.std(ddof=1):.4f} eV")
print(f"Example range of log10 A: {np.ptp(lnA)/np.log(10):.2f} decades")
print(f"Offset sd {offset:.0f} K: sd of E from it {sd_E_off:.4f} eV")
print(f"  sd of ln k(T_s) from offset: {sd_lnk_off:.3f}")
print(f"  T_iso from offsets alone: {1/(kB*b_offset):.0f} K")
print(f"  T_iso, noise and offsets: {1/(kB*b_both):.1f} K")
print(f"  95% range, M runs: {T_off_range[0]:.0f} to {T_off_range[1]:.0f} K")
print(f"Jitter of 1 K per point: error of ln k {jitter_lnk:.4f}")
print(f"Real E spread {real_sd:.2f} eV, fixed A: T_iso {T_real:.1f} K")
print(f"Detector noise {detector:.2f} 1/s, error of ln k at coldest and "
      f"hottest: {np.sqrt(var_i[0]):.4f}, {np.sqrt(var_i[-1]):.4f}")
print(f"  T_iso, unweighted fit: {1/(kB*b_unequal):.1f} K")
print(f"  T_iso, weighted fit: {1/(kB*b_weighted):.1f} K")
print(f"Only the {T[2]:.0f} K point noisy: T_iso {T_single:.0f} K")
print(f"Prefactor ~ T: common shift of E {shift_E:.4f} eV")
print("OK")
```

Output:

```
True barrier 2.80 eV; true prefactor 1.0e+14 1/s
Temperatures (K): 950 965 980 995 1010 1025
x = 1/(kB T) (1/eV): 12.2153 12.0254 11.8413 11.6628 11.4896 11.3215
True k (1/s): 0.140 0.238 0.399 0.657 1.067 1.709
Noise of ln k, sigma: 0.10; runs M: 12
Mean of x, m: 11.7593 1/eV; variance v: 0.09320 1/eV^2
Sxx = n v: 0.5592 1/eV^2
Spurious isokinetic temperature T_s: 986.84 K
The same in Celsius: 713.7 C
Arithmetic mean temperature: 987.50 K
Predicted sd of fitted E: 0.1337 eV
Predicted sd of log10 A: 0.683 decades
Predicted sd of ln k(T_s): 0.0408
Predicted correlation r: 0.99966
Inverse slope, E on ln A: 11.7673 1/eV
Sd of slope for M runs: 0.1018 1/eV
95% range of T_iso, M runs: 970.1 to 1004.1 K
Run: E (eV), log10(A s), ln(k(T_s) s)
 1: 2.675, 13.34, -0.728
 2: 2.779, 13.90, -0.671
 3: 2.747, 13.72, -0.723
 4: 2.999, 14.97, -0.794
 5: 2.830, 14.13, -0.740
 6: 2.936, 14.67, -0.749
 7: 2.778, 13.89, -0.684
 8: 2.900, 14.51, -0.696
 9: 2.774, 13.88, -0.664
10: 2.812, 14.07, -0.659
11: 2.740, 13.68, -0.725
12: 2.553, 12.73, -0.714
Example slope: 11.6355 1/eV
Example isokinetic temperature: 997.3 K
Example correlation E, ln A: 0.99964
Example correlation E, ln k(T_s): -0.368
Example sd of E: 0.1181 eV
Example range of log10 A: 2.24 decades
Offset sd 5 K: sd of E from it 0.0284 eV
  sd of ln k(T_s) from offset: 0.167
  T_iso from offsets alone: 1974 K
  T_iso, noise and offsets: 1008.6 K
  95% range, M runs: 943 to 1087 K
Jitter of 1 K per point: error of ln k 0.0334
Real E spread 0.02 eV, fixed A: T_iso 1008.9 K
Detector noise 0.01 1/s, error of ln k at coldest and hottest: 0.0715, 0.0059
  T_iso, unweighted fit: 1005.3 K
  T_iso, weighted fit: 1015.9 K
Only the 980 K point noisy: T_iso 1092 K
Prefactor ~ T: common shift of E 0.0850 eV
OK
```
